\textbf{Student:} Phonons collide all the time in a crystal. Why should the heat resistance care which collisions are umklapp?

\textbf{Lecturer:} Because a normal collision conserves total wavevector. Let us fix conventions first. A mode $\lambda$ has a wavevector $\mathbf q$ in the first Brillouin zone, frequency $\omega$, group velocity $\mathbf v$ and Planck occupation $n^0$. The crystal is cubic, with volume $V$. An event $1+2\leftrightarrow3$ satisfies
\begin{equation}
\omega_1+\omega_2=\omega_3,\qquad \mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G .
\end{equation}
It is normal if $\mathbf G=0$ and umklapp if $\mathbf G$ is a nonzero reciprocal-lattice vector. Its intrinsic rate is $W$, and its equilibrium rate is $P=W n_1^0n_2^0(n_3^0+1)$. Sums over events run over ordered pairs $(1,2)$, so they carry a factor $\tfrac12$.

The temperature gradient is $-g\,\mathbf u$ with $g>0$ and $\mathbf u$ a unit vector. Define
\begin{equation}
X=(\mathbf v\cdot\mathbf u)\,\frac{\partial n^0}{\partial T},\qquad
(a,b)=\sum_\lambda a_\lambda b_\lambda,\qquad
S=\tfrac12\sum_{U}P\,(\mathbf G\cdot\mathbf u)^2 .
\end{equation}
The claim is that, when normal events dominate,
\begin{equation}
\frac1\kappa=\frac{V\,S}{k_BT^2\,(X,\mathbf q\cdot\mathbf u)^2},
\label{ziman}
\end{equation}
and that $S$ is thermally activated at low temperature.

\textbf{Student:} Activated in which crystal? I want a case where I can count the events.

\textbf{Lecturer:} Take a model undoped semiconductor with an fcc lattice and acoustic branches alone: two transverse branches of speed $c_T$ and one longitudinal branch of speed $c_L>c_T$, isotropic and linear up to the zone faces. The assumed parameters are a lattice constant of 0.5 nm, $c_T=$ 5000 m/s and $c_L=$ 8000 m/s. The shortest reciprocal vectors are eight in number, with length $G=2\pi\sqrt3/a$.

\subsection*{First derivation: variation and event counting}

\textbf{Lecturer:} Write $n=n^0+n^0(n^0+1)\varphi$. To first order, the forward minus backward rate of an event is $P\,D\varphi$, with $D\varphi=\varphi_1+\varphi_2-\varphi_3$. The Boltzmann equation becomes $C\varphi=gX$, where the collision operator obeys
\begin{equation}
(\psi,C\varphi)=\tfrac12\sum P\,D\psi\,D\varphi .
\end{equation}
So $C$ is symmetric and non-negative. Since $\partial n^0/\partial T=n^0(n^0+1)\hbar\omega/k_BT^2$, the heat flux is $k_BT^2(X,\varphi)/V$, and
\begin{equation}
\kappa=\frac{k_BT^2}{V}\,K,\qquad K=(X,C^{-1}X).
\end{equation}
We work with functions odd under $\mathbf q\to-\mathbf q$, as $X$ is, and assume that $C$ is positive there. The Cauchy--Schwarz inequality for the form $(\psi,C\varphi)$ gives $(X,\varphi)^2\le K\,(\varphi,C\varphi)$, hence
\begin{equation}
\frac1\kappa\le\frac{V(\varphi,C\varphi)}{k_BT^2(X,\varphi)^2}.
\end{equation}
For the trial $\varphi=\mathbf q\cdot\mathbf u$ we have $D\varphi=\mathbf G\cdot\mathbf u$. Normal events drop out, and the right side is that of \eqref{ziman}.

\textbf{Student:} That is a bound. You promised an equality.

\textbf{Lecturer:} Multiply the normal part by $s$, so that $C_s=sN+U$, and let $s\to\infty$ for a finite set of modes. Then
\begin{equation}
K_s=\max_\varphi\,[\,2(X,\varphi)-(\varphi,C_s\varphi)\,],
\end{equation}
which cannot increase with $s$. At the maximiser $\varphi_s$ we have $(\varphi_s,C_s\varphi_s)=K_s\le K_1$. Therefore $\varphi_s$ stays bounded and $(\varphi_s,N\varphi_s)\le K_1/s\to0$. The maximiser is driven into the null space of $N$.

Assume that the odd functions conserved by normal events are spanned by the components of $\mathbf q$. Cubic symmetry decouples the components perpendicular to $\mathbf u$. The limiting maximum is thus taken over multiples of $\mathbf q\cdot\mathbf u$ and equals $(X,\mathbf q\cdot\mathbf u)^2/S$. The bound has become \eqref{ziman}.

\textbf{Student:} Now the exponential. Could two phonons of modest energy not make an umklapp event cheaply?

\textbf{Lecturer:} Test the branches. If neither incoming phonon is slower than the outgoing one, energy conservation gives $|\mathbf q_3|\ge|\mathbf q_1|+|\mathbf q_2|\ge|\mathbf q_3+\mathbf G|$. But $\mathbf q_3$ lies in the first zone, so $|\mathbf q_3|\le|\mathbf q_3+\mathbf G|$. Equality is left, on a set without weight in the sum. Two channels survive: $T+T\to L$ and $T+L\to L$.

For $T+T\to L$ with total energy $E=\hbar\omega_3$, the triangle inequality gives
\begin{equation}
G\le|\mathbf q_1|+|\mathbf q_2|+|\mathbf q_3|=\frac{E}{\hbar c_T}+\frac{E}{\hbar c_L},
\end{equation}
so that
\begin{equation}
E\ge E_U=\hbar c_*G,\qquad c_*=\frac{c_Tc_L}{c_T+c_L}.
\label{threshold}
\end{equation}
For $T+L\to L$, the transverse phonon has a component along $\mathbf G$ of at most $G/2$. The same inequality for the components along $\mathbf G$ then gives $E\ge\hbar G(c_T+c_L)/4$, which exceeds $E_U$ because $(c_T+c_L)^2>4c_Tc_L$. Longer reciprocal vectors raise both thresholds. The leading low-temperature term therefore comes from $T+T\to L$ and the eight shortest vectors.

\textbf{Student:} Each incoming phonon may carry about half of $E_U$. Why is the exponent not half as large?

\textbf{Lecturer:} Both phonons must be present. The factor $n_1^0n_2^0$ multiplies their Boltzmann factors, so their energies add.

At threshold all wavevectors lie along $\mathbf G$. The incoming ones have components $p$ and $P_0-p$, with $P_0=c_LG/(c_T+c_L)$. The zone faces require $P_0-G/2\le p\le G/2$. As $P_0>G/2$, neither incoming energy vanishes, and for $T\to0$ we may replace $n_1^0n_2^0(n_3^0+1)$ by $e^{-E/k_BT}$.

Write $W=(\gamma/V)\,\delta(\hbar\omega_1+\hbar\omega_2-\hbar\omega_3)$, with $\gamma$ summed over the transverse polarisations, continuous near threshold and not zero everywhere on it. Using $\sum_{\mathbf G}(\mathbf G\cdot\mathbf u)^2=8G^2/3$,
\begin{equation}
S=\frac{V}{2(2\pi)^6}\,\frac{8G^2}{3}\,I,\qquad
I=\int_{E_U}^\infty\rho(E)\,e^{-E/k_BT}\,dE ,
\label{S}
\end{equation}
where $\rho$ is the $\gamma$-weighted density of events for one $\mathbf G$.

\textbf{Student:} And how do you get $\rho$ without guessing a power?

\textbf{Lecturer:} By geometry. Set $A=E/\hbar c_T$, $B=E/\hbar c_L$ and $\mathbf Q=\mathbf q_1+\mathbf q_2$, with $R=|\mathbf Q|$. The tip of $\mathbf Q$ lies on a sphere of radius $B$ about $\mathbf G$, where the area element is $2\pi BR\,dR/G$. For fixed $\mathbf Q$, the tip of $\mathbf q_1$ lies on an ellipsoid with $|\mathbf q_1|+|\mathbf q_2|=A$. With $\xi=|\mathbf q_1|+|\mathbf q_2|$, $\eta=|\mathbf q_1|-|\mathbf q_2|$ and the azimuth $\phi$, the volume element is $|\mathbf q_1||\mathbf q_2|\,d\xi\,d\eta\,d\phi/2R$. Hence, with $\gamma$ averaged over azimuths,
\begin{equation}
\rho(E)=\frac{2\pi^2B}{\hbar^2c_Tc_LG}\int_{G-B}^{A}dR\int d\eta\,|\mathbf q_1||\mathbf q_2|\,\gamma .
\end{equation}
The $R$ interval has length $A+B-G=(E-E_U)/\hbar c_*$. Near threshold $d\eta=2\,dp$ and $B\to c_*G/c_L$, so
\begin{equation}
\rho\to\frac{4\pi^2\Gamma}{\hbar^3c_Tc_L^2}(E-E_U),\qquad
\Gamma=\int_{P_0-G/2}^{G/2}\gamma\,p(P_0-p)\,dp .
\end{equation}
The Laplace integral of $E-E_U$ gives $(k_BT)^2e^{-E_U/k_BT}$. Thus
\begin{equation}
I\to\frac{4\pi^2\Gamma(k_BT)^2}{\hbar^3c_Tc_L^2}\,e^{-E_U/k_BT}.
\label{I}
\end{equation}

For linear branches, $(\mathbf v\cdot\mathbf u)(\mathbf q\cdot\mathbf u)$ averages to $\omega/3$ over directions. So $(X,\mathbf q\cdot\mathbf u)=V\mathcal C/3\hbar$, with $\mathcal C$ the heat capacity per volume. At low temperature,
\begin{equation}
\mathcal C=\frac{2\pi^2k_B}{5}\left(\frac{k_BT}{\hbar\bar c}\right)^3,\qquad
\frac{3}{\bar c^3}=\frac{2}{c_T^3}+\frac1{c_L^3}.
\end{equation}
Insert \eqref{S} and \eqref{I} into \eqref{ziman}:
\begin{equation}
\kappa\to\frac{4\pi^4}{3}\,\frac{\hbar c_Tc_L^2\,\mathcal C^2}{k_BG^2\,\Gamma}\,e^{E_U/k_BT}\ \propto\ T^6e^{E_U/k_BT}.
\label{kappa}
\end{equation}

\subsection*{Second derivation: drift and momentum balance}

\textbf{Student:} I distrust trial functions. Can you do it without one?

\textbf{Lecturer:} Yes, from forces. When normal events dominate, the leading steady state must make each normal event balance its reverse. Then $\ln[n/(n+1)]$ is additive over normal events. If energy and wavevector are the available additive quantities, the state is a drifting Planck distribution,
\begin{equation}
n=\frac1{\exp[(\hbar\omega-\hbar\mathbf q\cdot\mathbf w)/k_BT]-1},
\end{equation}
with drift velocity $\mathbf w=w\mathbf u$.

\textbf{Student:} What stops the drift from growing?

\textbf{Lecturer:} Umklapp events. Inserting the drifting distribution into the forward and backward rates gives the net forward rate
\begin{equation}
W n_1n_2(n_3+1)\left[1-e^{-\hbar\mathbf G\cdot\mathbf w/k_BT}\right]\simeq P\,\frac{\hbar\mathbf G\cdot\mathbf w}{k_BT}
\end{equation}
for small $w$. Each forward event removes crystal momentum $\hbar\mathbf G$. By cubic symmetry the total loss per volume and time points along $\mathbf u$ and equals $\hbar^2wS/(Vk_BT)$.

The temperature gradient supplies crystal momentum. Multiplying the streaming term of the Boltzmann equation by $\hbar\mathbf q\cdot\mathbf u/V$ and summing over modes gives a supply $g\hbar(X,\mathbf q\cdot\mathbf u)/V$. Normal events contribute nothing to this balance, even through the small departure from the drifting form. So
\begin{equation}
w=\frac{g\,k_BT\,(X,\mathbf q\cdot\mathbf u)}{\hbar S}.
\end{equation}
The drifting gas carries the heat flux
\begin{equation}
J=\frac1V\sum_\lambda\hbar\omega\,(\mathbf v\cdot\mathbf u)\,(n-n^0)=\frac{\hbar Tw}{V}(X,\mathbf q\cdot\mathbf u).
\end{equation}
Dividing by $g$ gives $\kappa=k_BT^2(X,\mathbf q\cdot\mathbf u)^2/(VS)$, which is \eqref{ziman}.

\textbf{Student:} The activated sum should also be done afresh, or half the argument is borrowed.

\textbf{Lecturer:} Then minimise the energy and expand about the minimum. For $T+T\to L$, let $p_1,p_2$ be the components along $\mathbf G$ and $\mathbf t_1,\mathbf t_2$ the transverse parts. The outgoing phonon has length $k_3=G-p_1-p_2$ along the axis and transverse part $\mathbf t_1+\mathbf t_2$. Expand the three lengths to second order in the transverse parts and eliminate $p_1+p_2$ by energy conservation:
\begin{equation}
E=\hbar c_*\left[G+\frac{t_1^2}{2p_1}+\frac{t_2^2}{2p_2}+\frac{|\mathbf t_1+\mathbf t_2|^2}{2k_3}\right].
\end{equation}
The minimum is $\hbar c_*G=E_U$, reached along the whole collinear line. For each of the two transverse directions the quadratic form has the matrix
\begin{equation}
M=\begin{pmatrix}1/p_1+1/k_3&1/k_3\\1/k_3&1/p_2+1/k_3\end{pmatrix},\qquad
\det M=\frac{G}{p_1p_2k_3}.
\end{equation}
The two pairs of Gaussian integrals therefore give
\begin{equation}
\left(\frac{2\pi k_BT}{\hbar c_*}\right)^2\frac{p_1p_2k_3}{G}.
\end{equation}
The energy delta function fixes $p_1+p_2$ with weight $1/[\hbar(c_T+c_L)]$, and one integral over $p_1$ remains. With $k_3=c_*G/c_L$ and $c_*(c_T+c_L)=c_Tc_L$,
\begin{equation}
I\to\frac{4\pi^2\Gamma(k_BT)^2}{\hbar^3c_Tc_L^2}\,e^{-E_U/k_BT}.
\end{equation}
Four transverse coordinates, each contributing $T^{1/2}$, reproduce the $T^2$ found by counting. With $\mathcal C\propto T^3$, equation \eqref{kappa} follows again.

\textbf{Student:} How large is the exponent in the model?

\textbf{Lecturer:} Define the Debye temperature by $k_B\Theta=\hbar\bar c\,(24\pi^2)^{1/3}/a$ and write $E_U/k_B=\Theta/b$. Then
\begin{equation}
\kappa\propto T^6e^{\Theta/bT},\qquad b=\frac{k_B\Theta}{E_U}.
\end{equation}
The assumed parameters give $E_U/k_B=$ 512 K, $\Theta=$ 521 K and $b=$ 1.02, which is of order one. The logarithmic slope is
\begin{equation}
\frac{d\ln\kappa}{d\ln T}=6-\frac{E_U}{k_BT},
\end{equation}
which is −11.1 at 30 K. Cooling from 30 K to 25 K multiplies the leading form of $\kappa$ by 10.1. The coupling integral $\Gamma$ cancels from this ratio.

\subsection*{What each route assumes}

\textbf{Student:} So which assumptions belong to which route?

\textbf{Lecturer:} Both use three-phonon events in a bulk cubic crystal, a weak gradient, and no boundary, isotope or defect scattering. For the activated law, both use the linear two-speed branches, a continuous coupling with $\Gamma>0$, and the limit $T\to0$.

The variational route needs a symmetric, non-negative collision operator. Its inequality holds for any ratio of normal to umklapp rates. Its equality needs dominant normal events whose odd conserved quantities are the components of $\mathbf q$. Its event count uses the sphere and the ellipsoid, expanded near threshold.

The balance route needs dominant normal events from the start, because they fix the drifting distribution. It yields the conductivity in that limit and no bound outside it. Its activated sum uses a quadratic expansion about the collinear line.